# The Lorenz Number of Nondegenerate Electrons with Power-Law Relaxation

## 1. What goes wrong with the metallic value

The heat conductivity of a semiconductor film is a sum of a lattice part and an electronic part $\kappa_e$. To separate them, one estimates $\kappa_e=L\sigma T$ from the electrical conductivity $\sigma$. If the metallic Sommerfeld value $L=(\pi^2/3)(k/e)^2$ is used for a lightly doped film whose electrons scatter from acoustic phonons through the deformation potential, $\kappa_e$ comes out too large by a factor 1.645, and the lattice part too small by the same amount of heat. For Coulomb scattering from ionized impurities the error has the opposite sign.

For nondegenerate electrons in a parabolic band, with relaxation time $\tau\propto E^r$,

$$L\equiv\frac{\kappa_e}{\sigma T}=\left(r+\frac52\right)\left(\frac ke\right)^2 .$$

These notes derive this value, its degenerate counterpart and the first corrections on both sides.

## 2. The model

The electrons have charge $-e$ and energy $E=\hbar^2k_w^2/2m$ above the band edge, where $k_w$ is the wavenumber and $k$ is Boltzmann's constant. Let $\mu$ be the chemical potential measured from the same edge, and

$$x=\frac{E}{kT},\qquad \eta=\frac{\mu}{kT},\qquad \tau=\tau_0x^r .$$

Scattering is elastic, and $\tau$ is the time in which it relaxes the direction of the velocity. The prefactor $\tau_0$ may depend on temperature. Three exponents serve as cases:

- $r=-1/2$: acoustic phonons. For a deformation potential and classical phonon occupation, the squared matrix element is proportional to $T$ and independent of the momentum transfer. The rate then follows the density of final states, $1/\tau\propto T\sqrt E$. Hence $\tau_0\propto T^{-3/2}$.
- $r=0$: a constant relaxation time.
- $r=3/2$: ionized impurities. The Coulomb cross-section varies as $E^{-2}$ and the velocity as $E^{1/2}$, so $1/\tau\propto E^{-3/2}$ when the slowly varying screening logarithm is held fixed.

## 3. The two currents

Let the temperature and chemical potential vary along $X$, with gradients $T'$ and $\mu'$, and let the field $\mathcal E$ exert the force $F=-e\mathcal E$. To first order in these drives, the steady Boltzmann equation is

$$v_X\left[T'\frac{\partial f}{\partial T}+\mu'\frac{\partial f}{\partial\mu}+F\frac{\partial f}{\partial E}\right]=-\frac{\delta f}{\tau},\qquad f=\frac1{e^{(E-\mu)/kT}+1}.$$

The force term arises from $(F/\hbar)\,\partial f/\partial k_X$ with $\partial E/\partial k_X=\hbar v_X$. Since $f$ depends only on $(E-\mu)/kT$,

$$\frac{\partial f}{\partial\mu}=-\frac{\partial f}{\partial E},\qquad
\frac{\partial f}{\partial T}=\frac{E-\mu}{T}\left(-\frac{\partial f}{\partial E}\right)=k(x-\eta)\left(-\frac{\partial f}{\partial E}\right).$$

Inserting both and writing $\Phi=F-\mu'$ gives

$$\delta f=\tau v_X\left(-\frac{\partial f}{\partial E}\right)\left[\Phi-k(x-\eta)T'\right].$$

The field and the gradient of $\mu$ enter only through $\Phi$.

The particle flux $J$ is the sum of $v_X\delta f$ over states. The average of $v_X^2$ over an energy shell is $v^2/3=2E/3m$. With density of states $g(E)=C\sqrt E$, both spins included, define

$$G=\int_0^\infty g\,\tau\,\frac{2E}{3m}\left(-\frac{\partial f}{\partial E}\right)dE$$

and let $\langle\cdots\rangle$ be the average with this integrand as weight. The factors $\sqrt E$, $x^r$ and $E$ combine, so in the variable $x$ the weight is

$$w(x)=x^s\left(-\frac{\partial f}{\partial x}\right),\qquad s=r+\frac32 .$$

An electron carries heat $E-\mu=kT(x-\eta)$, because $dQ=dU-\mu\,dN$. The particle and heat fluxes are therefore

$$J=G\left[\Phi-k\langle x-\eta\rangle T'\right],$$
$$Q=kTG\left[\Phi\langle x-\eta\rangle-k\langle(x-\eta)^2\rangle T'\right].$$

## 4. The Lorenz number is a variance

With $T'=\mu'=0$ we have $\Phi=-e\mathcal E$, and the electric current is $-eJ=e^2G\mathcal E$. Thus $\sigma=e^2G$.

The heat conductivity is defined at zero electric current. Setting $J=0$ requires

$$\Phi=k\langle x-\eta\rangle T'.$$

Substitution into $Q$ gives

$$Q=-k^2TG\left[\langle(x-\eta)^2\rangle-\langle x-\eta\rangle^2\right]T'.$$

The bracket is a variance, which a shift by $\eta$ does not change. With $\kappa_e=-Q/T'$,

$$\boxed{L=\left(\frac ke\right)^2\left[\langle x^2\rangle-\langle x\rangle^2\right].}$$

The Lorenz number measures the spread in energy of the electrons that carry the current. If they all had one energy, zero particle flow would mean zero heat flow. With a spread, hot electrons drift one way and cold ones the other, and heat flows without charge.

The same condition gives the Seebeck coefficient, defined by $\mathcal E+\mu'/e=ST'$. The left side is $-\Phi/e$, so

$$S=-\frac ke\left(\langle x\rangle-\eta\right).$$

The open circuit matters. If instead $\Phi=0$, the ratio of heat conductivity to $\sigma T$ is $(k/e)^2\langle(x-\eta)^2\rangle$. This contains the square of the mean and depends on electron density through $\eta$.

## 5. The nondegenerate limit

For $e^\eta\ll1$, $f=e^{\eta-x}$ and $-\partial f/\partial x=e^{\eta-x}$. Put $a=s+1=r+5/2$. The moments of the weight are

$$\int_0^\infty x^{s+n}e^{\eta-x}dx=e^\eta\,\Gamma(a+n).$$

They converge at $x=0$ for $a>0$, that is, $r>-5/2$. From $\Gamma(a+1)=a\Gamma(a)$,

$$\langle x\rangle=a,\qquad \langle x^2\rangle=a(a+1),\qquad \langle x^2\rangle-\langle x\rangle^2=a .$$

This proves $L=(r+5/2)(k/e)^2$, together with $S=-(k/e)(r+5/2-\eta)$. A larger $r$ gives fast electrons a longer relaxation time, which moves weight into the tail and widens the spread.

| $r$ | $L$ in $(k/e)^2$ | $L$ in $10^{-8}$ W Ω/K² |
|---|---|---|
| −1/2 | 2.0 | 1.485 |
| 0 | 2.5 | 1.856 |
| 3/2 | 4.0 | 2.970 |

As a test, the two fluxes were also computed at $\eta=-12$ by differentiating the Fermi function numerically in $T$, $\mu$ and $E$ and then cancelling the particle flux. The ratios were 2.00000, 2.50000 and 4.00000.

For the example we also need the mobility. The density is

$$n=\int_0^\infty gf\,dE=C(kT)^{3/2}e^\eta\,\Gamma(3/2).$$

Likewise

$$G=\frac{2\tau_0}{3m}C(kT)^{3/2}e^\eta\,\Gamma(a).$$

Divide, and use $\Gamma(5/2)=\frac32\Gamma(3/2)$:

$$\frac Gn=\frac{\bar\tau}{m},\qquad \bar\tau=\tau_0\frac{\Gamma(r+5/2)}{\Gamma(5/2)}.$$

Hence $\sigma=ne^2\bar\tau/m$, and the mobility is $b=e\bar\tau/m$. With $C=(2m)^{3/2}/2\pi^2\hbar^3$ and $\Gamma(3/2)=\sqrt\pi/2$, the density reads

$$n=N_ce^\eta,\qquad N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

**Unequal masses.** Let $E=\sum_i\hbar^2k_i^2/2m_i$ and let $\tau$ depend on energy alone. Put $k_i=\sqrt{m_i/m}\,q_i$. Then $E=\hbar^2q^2/2m$ and $v_i=\hbar k_i/m_i=\hbar q_i/\sqrt{m_im}$. The shell average is $\overline{v_i^2}=\hbar^2q^2/(3m_im)=2E/3m_i$. The mass changes $\sigma$ and $\kappa_e$ along axis $i$ by the same factor and leaves $L$ unchanged.

## 6. The first sign of degeneracy

Let $z=e^\eta$ be small but not negligible. Then $f=ze^{-x}-z^2e^{-2x}+\dots$, and

$$-\frac{\partial f}{\partial x}=ze^{-x}-2z^2e^{-2x}+\dots$$

The substitution $y=2x$ in the second term gives a factor $2^{-(a+n)}$, so the $n$th moment is

$$z\Gamma(a+n)\left[1-2^{-n}\epsilon\right],\qquad \epsilon=2^{1-a}z=2^{-s}z .$$

To first order in $\epsilon$,

$$\langle x\rangle=a\left(1+\frac\epsilon2\right),\qquad \langle x^2\rangle=a(a+1)\left(1+\frac{3\epsilon}4\right).$$

The variance is $a+\epsilon\left[\frac34a(a+1)-a^2\right]$, or

$$L\left(\frac ek\right)^2=a\left[1+\frac{3-a}{4}\,2^{-s}e^\eta+\dots\right].$$

Filling raises $L$ at first for $r=-1/2$ and $r=0$, and lowers it for $r=3/2$.

## 7. The degenerate limit

For $\eta\gg1$ set $u=x-\eta$. The factor $-\partial f/\partial u=1/[4\cosh^2(u/2)]$ is an even peak of unit area. Its even moments follow by integration by parts:

$$P_{2j}=2\int_0^\infty u^{2j}\left(-\frac{\partial f}{\partial u}\right)du=4j\int_0^\infty\frac{u^{2j-1}}{e^u+1}du .$$

Expanding $1/(e^u+1)=\sum_{l\ge1}(-1)^{l+1}e^{-lu}$ and integrating term by term,

$$P_2=4\sum_{l\ge1}\frac{(-1)^{l+1}}{l^2}=\frac{\pi^2}3,\qquad
P_4=48\sum_{l\ge1}\frac{(-1)^{l+1}}{l^4}=\frac{7\pi^4}{15}.$$

The two sums are $\pi^2/12$ and $7\pi^4/720$. The remaining factor of the weight varies slowly over the peak:

$$x^s=\eta^s\left[1+\frac{su}\eta+\frac{s(s-1)u^2}{2\eta^2}+\dots\right].$$

Extending the integrals to $u=-\infty$ costs terms exponentially small in $\eta$. Odd powers of $u$ vanish. Apart from the common factor $\eta^s$, the moments of $u$ are

$$I_0=1+\frac{s(s-1)}{2\eta^2}P_2,\qquad I_1=\frac s\eta P_2,\qquad I_2=P_2+\frac{s(s-1)}{2\eta^2}P_4,$$

up to higher orders. The variance $I_2/I_0-(I_1/I_0)^2$ is

$$P_2+\frac1{\eta^2}\left[\frac{s(s-1)}2(P_4-P_2^2)-s^2P_2^2\right].$$

Here $P_4-P_2^2=16\pi^4/45$ and $P_2^2=5\pi^4/45$, so the bracket is $\pi^4[8s(s-1)-5s^2]/45$, and

$$L\left(\frac ek\right)^2=\frac{\pi^2}3+\frac{\pi^4s(3s-8)}{45\,\eta^2}+\dots$$

The leading term does not contain $r$: the Fermi function alone sets the energy spread, and $\tau$ is nearly constant across it. Numerical integration of the variance shows the passage between the limits, in units of $(k/e)^2$:

| $\eta$ | $r=-1/2$ | $r=0$ | $r=3/2$ |
|---|---|---|---|
| −4 | 2.0045 | 2.5020 | 3.9977 |
| 0 | 2.1721 | 2.5788 | 3.9103 |
| 4 | 2.8205 | 2.9293 | 3.5494 |
| 10 | 3.1823 | 3.1873 | 3.3526 |
| 50 | 3.2855 | 3.2853 | 3.2925 |

Even with $\mu$ at the band edge, the nondegenerate value for $r=-1/2$ is only 8% below the integrated one, relative to the latter.

## 8. Example: a cold n-type AlN film

Take round values: $T=150$ K, $m=0.3\,m_0$, $n=10^{14}$ cm⁻³ and $b=500$ cm²/Vs. The exponent $r=-1/2$ is assumed for illustration; Section 10 explains why a real AlN film with this mobility need not follow it. Then:

- $\bar\tau=mb/e=85.3$ fs and $\tau_0=\bar\tau\,\Gamma(5/2)/\Gamma(2)=113.4$ fs.
- $N_c=1.458\times10^{18}$ cm⁻³, so $\eta=\ln(n/N_c)=-9.59$. The film is nondegenerate.
- $\sigma=neb=8.01\times10^{-3}$ S/cm, or 0.801 S/m.
- $L=2\times7.426\times10^{-9}=1.485\times10^{-8}$ W Ω/K².
- $\kappa_e=L\sigma T=1.485\times10^{-8}\times0.801\times150=1.78\times10^{-6}$ W/(m K).

The Sommerfeld value would give $2.94\times10^{-6}$ W/(m K), which is 64% above the nondegenerate result. The Seebeck coefficient is $-(k/e)(2+9.59)=-999$ μV/K. At $\Phi=0$ the heat ratio would be $2+(2+9.59)^2\approx136$ in units of $(k/e)^2$, against 2 at open circuit.

## 9. What the model leaves out

**Optical phonons.** AlN is polar, and emission of an optical phonon, $\hbar\omega\approx0.11$ eV, is strongly inelastic. To size it, take the Fröhlich coupling in a volume $V$,

$$|M_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0Vq^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),$$

with rough dielectric constants $\varepsilon_\infty=4.6$ and $\varepsilon_s=8.5$. In the golden rule, the sum over final wavevectors of length $k'$ gives a factor $mk'/\hbar^2$ from the energy delta function and the angular integral

$$\int\frac{d\Omega}{|\mathbf k_w-\mathbf k'|^2}=\frac{2\pi}{k_wk'}\ln\frac{k_w+k'}{|k_w-k'|}.$$

Put $y=E/\hbar\omega$. Then $k'/k_w=\sqrt{(y\pm1)/y}$ for absorption and emission, and the logarithms become $2\,\mathrm{arsinh}\sqrt y$ and $2\,\mathrm{arsinh}\sqrt{y-1}$. Collecting factors, the scattering-out rate is

$$W=\frac{2\alpha\omega}{\sqrt y}\left[N\,\mathrm{arsinh}\sqrt y+(N+1)\,\mathrm{arsinh}\sqrt{y-1}\right],$$

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac m{2\hbar\omega}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)=0.608 .$$

$N$ is the Bose occupation, and the second term exists for $y>1$. Adding $W$ to the acoustic rate $\sqrt x/\tau_0$ and recomputing the variance gives $L=1.93\,(k/e)^2$ at 150 K, 4% below the ideal value. At 300 K, with $\tau_0\propto T^{-3/2}$ and the other parameters held fixed, it gives 1.47, which is 26% below. Emission alone gives 1.93 and 1.45, so emission causes the fall. These are estimates, because electrons scattered into a state are ignored. Solving the linearized Boltzmann equation with these in-scattering terms kept leaves 1.93 at 150 K and lowers the 300 K value to 1.45, or 28% below.

The sensitivity can be read from the variance. For $r=-1/2$ the share contributed by electrons above $x=c$ is

$$\frac12\int_c^\infty x(x-2)^2e^{-x}dx=\frac{e^{-c}}2\left(c^3-c^2+2c+2\right).$$

With $c=\hbar\omega/kT=8.5$ at 150 K this is about 6%. With $c=4.25$ at 300 K it is about half. These are the electrons that can emit phonons, so emission has a much stronger effect on $L$ at 300 K than at 150 K.

**Mixed scattering.** Add an impurity rate $c_ix^{-3/2}/\tau_0$ to the acoustic one. Equal separate mobilities require $\Gamma(2)=\Gamma(4)/c_i$, so $c_i=6$ and $\tau\propto x^{3/2}/(x^2+6)$. The variance is then 2.33, or 17% above the purely acoustic value.

**Smaller effects.** Degeneracy shifts $L$ by a relative $9\times10^{-6}$. A nonparabolic band $E(1+E/E_g)=\hbar^2k_w^2/2m$ with $E_g=6$ eV and the same $\tau(E)$ lowers it by 0.2%. If the acoustic rate instead follows the density of states of this band, as in Section 2, the product $g\tau$ is constant and the weight is $v^2e^{-x}\propto x(1-3xkT/E_g)e^{-x}$ to first order. The relative fall is then $6kT/E_g$, or about 1.3%. In equilibrium and with equal masses, the hole-to-electron ratio is $(N_c/n)^2e^{-E_g/kT}\sim10^{-193}$, so heat carried by electron–hole pairs is absent.

**Collision broadening.** For nondegenerate electrons, whose typical energy is $kT$, the Boltzmann equation needs $\hbar/\bar\tau$ to be small compared with $kT$. Here the ratio is 0.60, so the semiclassical picture is marginal. The resulting change in $L$ has not been calculated.

## 10. Real films, and amorphous oxides

The AlN numbers illustrate the formula and do not describe a particular film. With a deformation potential near 10 eV, acoustic phonons acting through it alone would allow a mobility of order $10^4$ cm²/Vs at 150 K. AlN is also piezoelectric, and the scattering from the piezoelectric fields of acoustic phonons is the stronger of the two at this temperature. When screening is weak it has $r=+1/2$, which by itself gives $L=3\,(k/e)^2$. A mobility as low as 500 cm²/Vs at 150 K points to defects or impurities, and their energy dependence must be known before $L$ can be chosen. Donors in AlN are deep, so the density at 150 K depends strongly on doping and compensation; in the nondegenerate range this changes $\sigma$ and $\kappa_e$ but not $L$ at fixed scattering. Of the effects estimated in Section 9, the largest come from giving up a single elastic mechanism: they move $L$ by +17% for mixed scattering with equal mobilities and by −26% for optical phonons at 300 K. The second figure holds for the acoustic rate fitted to 500 cm²/Vs at 150 K; at the same temperature of 300 K, a weaker acoustic rate makes the fall larger. Beside a rough lattice conductivity of 100 W/(m K), the electronic part is a fraction $2\times10^{-8}$, so in this film the choice of $L$ has no practical effect on the total heat flow. The choice matters only where $L\sigma T$ is not small beside the lattice conductivity. If $\sigma$ is raised by doping to reach that range, $\eta$ rises too, and $L$ must then be taken from the variance at that $\eta$ and for the scattering in the doped film, as in the table of Section 7.

For a nondegenerate amorphous oxide film with round values $b=10$ cm²/Vs, $m=0.3\,m_0$ and $T=300$ K, the ratio $\hbar/(\bar\tau kT)$ is 14.9. A relaxation time inferred from such a mobility does not describe free flight between collisions, and the formula with an exponent $r$ has no basis there. In a degenerate film $\hbar/\bar\tau$, here 0.39 eV, must be compared with $\mu$ instead.

Part of the argument can survive. Suppose transport is elastic and each energy contributes independently to the current, with a conductivity function $\Sigma(E)$. The algebra of Section 4 then holds with weight $\Sigma(E)(-\partial f/\partial E)$. If $\Sigma\propto(E-E_m)^p$ above a mobility edge $E_m$ and zero below it, and the occupation there is nondegenerate, the gamma integrals of Section 5 give $L=(p+1)(k/e)^2$; the position of the edge drops out of the variance. Hopping assisted by phonons exchanges energy with the lattice and lies outside this result.

The numerical output below lists the main values of Sections 5 and 7 to 9; the tail shares and the second nonparabolic estimate in Section 9 follow from the formulas given there.

## Computed results

```
(k/e)^2 = 7.4258e-09 W Ohm/K^2
Sommerfeld L = 3.2899 (k/e)^2 = 2.443e-08 W Ohm/K^2
r = -0.5: Boltzmann L = 2.0 (k/e)^2 = 1.485e-08 W Ohm/K^2
  from explicit currents at eta=-12: 2.00000 (k/e)^2
r =  0.0: Boltzmann L = 2.5 (k/e)^2 = 1.856e-08 W Ohm/K^2
  from explicit currents at eta=-12: 2.50000 (k/e)^2
r =  1.5: Boltzmann L = 4.0 (k/e)^2 = 2.970e-08 W Ohm/K^2
  from explicit currents at eta=-12: 4.00000 (k/e)^2
L in (k/e)^2 against eta, for r = -0.5, 0, 1.5:
  eta =  -4.0: 2.0045  2.5020  3.9977
  eta =   0.0: 2.1721  2.5788  3.9103
  eta =   4.0: 2.8205  2.9293  3.5494
  eta =  10.0: 3.1823  3.1873  3.3526
  eta =  50.0: 3.2855  3.2853  3.2925
Example, n-type AlN film, rough typical inputs:
T = 150 K, kT = 12.93 meV, r = -0.5
mass = 0.3 m0, n = 1.0e+14 cm^-3, mobility = 500 cm2/Vs
gap = 6.0 eV, optical phonon = 0.11 eV
dielectric constants: high-frequency 4.6, static 8.5
lattice thermal conductivity (rough) = 100 W/(m K)
mean relaxation time = 85.3 fs, tau0 = 113.4 fs
Nc = 1.458e+18 cm^-3, eta = -9.587
sigma = 8.011e-03 S/cm
L = 1.485e-08 W Ohm/K^2
kappa_e = 1.785e-06 W/(m K)
kappa_e with Sommerfeld L = 2.936e-06 W/(m K)
Sommerfeld/Boltzmann ratio = 1.645
kappa_e/lattice = 1.78e-08
Seebeck coefficient = -999 uV/K
ratio at zero electrochemical gradient = 136.3 (k/e)^2
Neglected effects:
degeneracy: relative shift of L = 8.57e-06
nonparabolicity (alpha=1/gap): relative shift of L = -2.05e-03
minority holes (equal masses): log10(p/n) = -193
polar coupling constant = 0.608
with optical phonons, 150 K: L = 1.927 (k/e)^2
  emission only, 150 K: L = 1.926 (k/e)^2
with optical phonons, 300 K: L = 1.472 (k/e)^2
  emission only, 300 K: L = 1.451 (k/e)^2
acoustic + ionized impurity, equal mobilities: L = 2.330 (k/e)^2
broadening hbar/(tau kT), example = 0.60
low-mobility oxide film: 10 cm2/Vs, 300 K, 0.3 m0
  broadening hbar/(tau kT) = 14.9
```
